# Speed of a step-density shock on a vicinal surface

## The exercise

A vicinal crystal surface descends towards $+x$ by steps of height $a$. All steps have the same sign, and none are created or destroyed. Let $r(x,t)$ be the number of steps per unit length. During growth the steps advance towards $+x$, and their flux, the number passing a fixed point per unit time, is taken to be

$$q(r)=v\,r\left(1-\frac rR\right),\qquad 0\le r\le R .$$

Here $v>0$ is the speed of an isolated step and $R$ is the density at which steps stop. A single step moves at $q/r=v(1-r/R)$, so crowding slows it. This law is an assumed closure: step conservation does not supply it.

At $t=0$ the density is $0.2R$ for $x<x_0$ ("behind") and $0.6R$ for $x>x_0$ ("ahead").

1. Show that the jump moves towards $+x$ at speed $0.2v$.
2. Show that the jump persists instead of spreading.
3. Verify the speed by finite-volume integration with $v=100$ nm/s and $R=0.5$ nm$^{-1}$.
4. Find the speed again from the motion of individual steps, and determine how wide the front is.

## Hints

**For 1.** The differential equation $r_t+q_x=0$ has no direct meaning at a jump. Count the steps in a fixed interval that contains it. The count changes for two reasons that must agree: steps cross the ends, and the boundary between the two densities moves.

**For 2.** In a smooth region, find the speed at which a given value of $r$ travels. It is not the speed of a step. Compare it on the two sides with the speed of the jump.

**For 3.** Store cell averages and change them by differences of edge fluxes, so that what leaves one cell enters the next. For the flux at an edge, ask how much the left cell can send and how much the right cell can receive.

**For 4.** Let each step respond to the width of the terrace ahead of it. Record when and where successive terraces reach the density halfway between the two end values.

## Full solution

### 1. The speed of the jump

Subscripts $b$ and $a$ on $r$ and $q$ mean behind and ahead. Choose fixed points $x_1<X(t)<x_2$ around the jump at $X(t)$. Steps enter at $x_1$ and leave at $x_2$, so

$$\frac{d}{dt}\int_{x_1}^{x_2}r\,dx=q(r(x_1,t))-q(r(x_2,t)).$$

Split the integral at $X$ and differentiate, including the moving limits:

$$\frac{d}{dt}\left[\int_{x_1}^{X}r\,dx+\int_{X}^{x_2}r\,dx\right]
=\int_{x_1}^{X}r_t\,dx+\int_X^{x_2}r_t\,dx+(r_b-r_a)\frac{dX}{dt}.$$

Now let $x_1$ and $x_2$ approach $X$. The two integrals vanish because $r_t$ is bounded on each side. With $s=dX/dt$,

$$(r_b-r_a)s=q_b-q_a\quad\Longrightarrow\quad s=\frac{q_a-q_b}{r_a-r_b}.$$

For the given flux, the difference factorizes:

$$q_a-q_b=v(r_a-r_b)-\frac vR(r_a^2-r_b^2)
=v(r_a-r_b)\left[1-\frac{r_a+r_b}{R}\right].$$

Division by $r_a-r_b$ gives

$$s=v\left[1-\frac{r_a+r_b}{R}\right]=v(1-0.6-0.2)=0.2v .$$

The fluxes themselves give the same value: $q_b=0.2(0.8)vR=0.16vR$ and $q_a=0.6(0.4)vR=0.24vR$, so $s=0.08vR/(0.4R)=0.2v$.

The surface height $h$ gives a geometrical reading. Since the surface descends towards $+x$, $h_x=-ar$. Each passing step raises a fixed point by $a$, so $h_t=aq$. The jump in $r$ is a kink between two planes, and the height must stay continuous there. Following the kink, the height changes at the rate $h_t+s\,h_x$, which must be equal on both sides:

$$aq_b-ar_bs=aq_a-ar_as .$$

This is the jump condition again. The kink moves because the steeper plane grows faster.

Limiting cases follow from the general formula. If both densities are much smaller than $R$, then $s\to v$. If they add up to $R$, the two fluxes are equal and the jump stands still. If their sum exceeds $R$, the jump moves backwards although every step moves forwards.

### 2. Why the jump persists

Where $r$ is smooth, conservation reads $r_t+q'(r)r_x=0$. Along a path with $dx/dt=q'(r)$ the density is therefore constant, and a given density travels at

$$q'(r)=v\left(1-\frac{2r}{R}\right).$$

This is $0.6v$ behind and $-0.2v$ ahead. Hence

$$q'(r_b)=0.6v\;>\;s=0.2v\;>\;q'(r_a)=-0.2v .$$

Density waves run into the jump from both sides. Each side is fixed by the initial data, and a smoothed version of the jump would steepen, since its rear part travels faster than its front part. The jump is an admissible shock.

Three kinds of speed must be kept apart. Individual steps move at $0.8v$ behind and $0.4v$ ahead, density waves at $0.6v$ and $-0.2v$, and the shock at $0.2v$. Seen from the shock, steps arrive from behind at relative speed $0.8v-0.2v=0.6v$. The rate at which they join the dense region is

$$r_b(0.8v-s)=0.2R\times0.6v=0.12vR .$$

They leave the front on its other side at the rate $r_a(0.4v-s)=0.6R\times0.2v=0.12vR$, so no steps accumulate inside it.

### 3. Finite-volume integration

Divide the $x$ axis into cells of width $\Delta x$ with averages $r_i$. Over a time step $\Delta t$,

$$r_i^{\rm new}=r_i-\frac{\Delta t}{\Delta x}\left(F_{i+1/2}-F_{i-1/2}\right).$$

The edge flux $F$ is the flux at the edge in the solution that starts from the left value $r_l$ and the right value $r_r$. Consider the cases.

- If $r_l<r_r$, a shock forms. It moves right if $q(r_r)>q(r_l)$, which leaves the left state at the edge. Otherwise the edge has the right state, or equal fluxes. In each case $F=\min[q(r_l),q(r_r)]$.
- If $r_l>r_r$, the jump spreads. When both densities are below $R/2$, all waves move right and $F=q(r_l)$. When both are above $R/2$, all waves move left and $F=q(r_r)$. When $R/2$ lies between them, the wave of zero speed sits at the edge and $F=q(R/2)$.

One expression covers all these cases:

$$F=\min\left[q\big(\min(r_l,R/2)\big),\;q\big(\max(r_r,R/2)\big)\right].$$

The first entry is what the left cell can send, the second what the right cell can receive. Since $|q'|\le v$ for $0\le r\le R$, the choice $\Delta t\le0.9\,\Delta x/v$ prevents waves from one edge from reaching the next within a time step.

The first update can be followed by hand. Edges behind the jump, and the edge at the jump itself, carry $0.16vR$. Edges ahead carry $0.24vR$. The first dense cell therefore loses density at the rate $0.08vR/\Delta x$, while all other cells stay unchanged. The front starts to move right by emptying this cell.

Summed over all cells, the interior fluxes cancel, so the total count changes at the rate $0.16vR-0.24vR$. This fixes the mean displacement of the front, but does not show that the front stays compact. The front is therefore located separately, by linear interpolation to the point where $r=0.4R$, and a straight line is fitted to its position over time.

With the given parameters the prediction is $s=0.2\times100=20$ nm/s, or 72 µm/h. The domain is 2000 nm long, the jump starts at 500 nm, and the run lasts 50 s. The densities outside the ends are held at the two initial values.

| Cell width (nm) | Fitted speed (nm/s) | Largest offset (nm) |
|---:|---:|---:|
| 20.0 | 20.0016 | 1.85 |
| 10.0 | 20.0004 | 0.92 |
| 5.0 | 20.0001 | 0.46 |
| 2.5 | 20.0000 | 0.23 |

The offset is the largest distance between the located front and $x_0+0.2vt$ during the run. It is about 0.09 of a cell on every mesh and shrinks in proportion to the cell width. The front therefore neither drifts away from the predicted path nor lags behind it by a growing amount.

### 4. Individual steps and the width of the front

Let step $n$ be at $x_n$, with the terrace $g_n=x_{n+1}-x_n$ ahead of it. Take

$$\frac{dx_n}{dt}=V(g_n),\qquad V(g)=v\left(1-\frac{1}{Rg}\right).$$

In a uniform train $r=1/g$, so $rV=vr(1-r/R)$, which is the given flux. The terraces are initially 10 nm wide behind and 3.33 nm wide ahead, and the steps move at 80 and 40 nm/s.

Each wide terrace shrinks as it passes through the front. The event "its density reaches $0.4R=0.2$ nm$^{-1}$" has a time and a place. Two such events, 20 terraces apart, give a front speed of 20.0000 nm/s. They also give a joining rate of 6.000 steps per second, in agreement with $0.12vR=0.12\times100\times0.5=6$ s$^{-1}$.

The density followed on one terrace climbs from 10% to 90% of its total rise over 10.84 nm, measured by the position of the terrace's midpoint in the frame of the front. This is about one wide terrace. The figure depends on the definition: the 10% to 90% change of the terrace width takes 14 nm, and the 1% to 99% rise of the density 25 nm. For these two densities the mathematical jump thus stands for a front one to a few wide terraces across, and the continuum picture of this front holds on lengths much larger than that.

The finite width does not alter the speed. If a front of fixed shape moves at $s$, place $x_1$ and $x_2$ in the uniform regions on either side. In unit time the profile shifts by $s$, which replaces a length $s$ of density $r_a$ by the same length of density $r_b$. The count changes by $(r_b-r_a)s$, as for a sharp jump.

### What the result depends on

**The terrace to which a step responds.** Perturb a uniform train by $\delta g_n\propto e^{ikn+\sigma t}$. When steps respond to the terrace ahead, $dg_n/dt=V(g_{n+1})-V(g_n)$, so

$$\sigma=V'(g)(e^{ik}-1),\qquad \mathrm{Re}\,\sigma=-V'(g)(1-\cos k)\le0 .$$

The train is stable. When steps respond to the terrace behind, $dg_n/dt=V(g_n)-V(g_{n-1})$ and

$$\sigma=V'(g)(1-e^{-ik}),\qquad \mathrm{Re}\,\sigma=V'(g)(1-\cos k)\ge0 .$$

The largest growth rate occurs at $k=\pi$. Since $V'=v/(Rg^2)=vr^2/R$, it is $2vr^2/R$, or 4.00 s$^{-1}$ behind and 36.00 s$^{-1}$ ahead. Irregularities with this $k$ then grow by a factor $e$ in 0.25 s behind and 0.03 s ahead, and the two uniform regions break up long before a 50 s run ends. Such spontaneous bunching differs from the shock above, which carries an existing density difference along a stable train.

**The densities.** The speed is $v$ times the small difference between 1 and $(r_a+r_b)/R=0.8$. If both densities are 10% higher at fixed $v$ and $R$, this sum becomes 0.88 and the speed falls from 20 to 12 nm/s, a change of 40%.

**Comparison with silicon carbide.** The parameters lie in the rough regime of vapour-phase step-flow epitaxy of 4H-SiC, where off-cuts of a few degrees and growth rates of order 10 µm/h are typical. With $a=0.25$ nm, roughly one bilayer, the two regions are tilted by 1.43° and 4.29° and grow at $aq$, which is 7.2 and 10.8 µm/h. The values of $v$ and $R$ are round choices that produce this regime, not measured properties. The flux law itself is not realistic for this material. It makes growth stop at $r=R$, here a tilt of 7.1°, whereas 4H-SiC is also grown on 8° off-cuts. The strong dependence of the growth rate on tilt is doubtful too. If deposition is uniform and the steps capture all of it, both regions grow equally fast, and the jump condition gives zero speed instead of 20 nm/s. Density waves then stand still as well, so they no longer keep the front sharp. Step repulsion, thermal wandering, island nucleation and meandering of the steps are also left out, and their effects are not estimated here.

## Variation 1: the densities exchanged

*Put $0.6R$ behind and $0.2R$ ahead. What happens?*

The jump condition is unchanged by the exchange and again gives $0.2v$. But density waves now move at $-0.2v$ behind and $0.6v$ ahead, away from the supposed jump, so it is not admissible. Seek instead $r=f(\xi)$ with $\xi=(x-x_0)/t$. Then $r_t=-\xi f'/t$ and $r_x=f'/t$, and conservation becomes

$$\frac{f'}{t}\left[q'(f)-\xi\right]=0 .$$

Where $f'\ne0$, $v(1-2f/R)=\xi$, so

$$r=\frac R2\left[1-\frac{x-x_0}{vt}\right],\qquad -0.2v\le\frac{x-x_0}{t}\le0.6v .$$

At the two limits this gives $0.6R$ and $0.2R$, so the fan joins the uniform regions continuously.

After 20 s, the mean difference between the finite-volume density and the fan, relative to the density difference $0.4R$, is 0.0087 with 200 cells and 0.0030 with 800 cells. Against a jump moving at $0.2v$ it is 0.20 with 800 cells. The last figure can be found by hand. The fan extends 800 nm to either side of the false jump, where its density is halfway between the end values. The two triangles between the curves have a total area of $2\times\frac12\times800\times\frac12=400$ nm times the density difference, and $400/2000=0.20$.

A dense band of finite width $W$ combines both results: a shock at its rear and a fan at its front. The rear edge of the fan moves at $-0.2v$ and the shock at $0.2v$, so they meet after $W/(0.4v)$. From then on the density just ahead of the shock falls below $0.6R$, and by the formula for $s$ the shock speeds up.

## Variation 2: a flux law from terrace diffusion

*Adatoms arrive at rate $F$ per area, diffuse with coefficient $D$, desorb after a mean time $\tau$, and are captured perfectly at steps. Keep $v$ and the step speed on the wide terraces fixed. How fast is the shock?*

Assume that steps move slowly enough for the adatom density $n$ to be stationary, and neglect its equilibrium value at the steps. Then $Dn''-n/\tau+F=0$. With $\lambda=\sqrt{D\tau}$, $y=x/\lambda$ and $u=n/(F\tau)$, a terrace of scaled width $L=g/\lambda$ obeys

$$u''=u-1,\quad u(0)=u(L)=0,\qquad u=1-\frac{\cosh(y-L/2)}{\cosh(L/2)} .$$

The scaled current into one step is $u'(0)=\tanh(L/2)$. In a uniform train each step receives this from both sides, and an isolated step receives the limit 1 from both sides. Therefore

$$V(g)=v\tanh\frac{g}{2\lambda},\qquad q(r)=v\,r\tanh\frac{1}{2\lambda r}.$$

With $z=1/(2\lambda r)$, differentiation gives $q'(r)=v(\tanh z-z\,\mathrm{sech}^2z)$. Its derivative with respect to $z$ is $2vz\,\mathrm{sech}^2z\tanh z>0$. Since $z$ falls as $r$ rises, $q'$ decreases with $r$. The shock speed is the mean of $q'$ between the two densities, so it lies between $q'(r_a)$ and $q'(r_b)$, and the shock is again admissible in the continuum law.

The individual steps are less well behaved than in section 4. With equal capture from both sides, step $n$ moves at $\frac12[V(g_n)+V(g_{n-1})]$, so $dg_n/dt=\frac12[V(g_{n+1})-V(g_{n-1})]$ and a small perturbation of a uniform train has $\sigma=iV'(g)\sin k$. Its real part is zero: nothing damps the oscillations that a sharp front excites. Since $dg_n/dt$ does not depend on $g_n$ itself, nothing keeps a terrace from closing either. Integrated from the sharp initial jump with the $\lambda$ fitted below, these equations bring two steps together after about 1.3 s, so with equal capture no steady front forms. A preference for capture from the terrace ahead damps the oscillations: with weights 0.55 and 0.45 in place of $\frac12$ and $\frac12$, the uniform-train flux is unchanged, and the front stays compact (some 70 nm wide) and moves at the speed found below. Step repulsion, left out here, can also damp them. The speed found below is therefore that of the continuum shock, which individual steps follow only when some such damping is present.

Matching 80 nm/s on the 10 nm terraces requires $\tanh(10\ \mathrm{nm}/2\lambda)=0.8$, hence $\lambda=4.55$ nm. This is a fitted value, not a property of silicon carbide. On the 3.33 nm terraces the steps then move at 35.1 nm/s instead of 40, and

$$s=\frac{0.30\times35.1-0.10\times80.0}{0.30-0.10}\ \mathrm{nm/s}\approx12.6\ \mathrm{nm/s},$$

where the last digit comes from the unrounded step speeds. A 12% change in one step speed has lowered the shock speed by 37%, because the shock speed depends on the difference of two similar fluxes.

Without desorption, $\lambda\to\infty$ at fixed $F$. If a complete layer holds $n_s$ atoms per area, an isolated step moves at $v=2F\lambda/n_s$, since each side collects $F\lambda$ per unit step length. For large $\lambda$ the hyperbolic tangent equals its argument, and $q\to v/(2\lambda)=F/n_s$. This is independent of $r$, so the jump stands still. The value $0.2v$ thus belongs to the quadratic flux law, while the jump condition holds for any flux that depends on the local density alone.

The main values used here are listed in the numerical output below.

## Computed results

```
isolated step speed v = 100.0 nm/s
stopping density R = 0.50 1/nm
step height = 0.25 nm
behind: density = 0.10 1/nm, terrace = 10.00 nm
behind: surface tilt = 1.43 degrees
behind: step flux = 8.00 1/s
behind: step speed = 80.0 nm/s
behind: density-wave speed = 60.0 nm/s
behind: vertical growth rate = 7.20 um/h
ahead: density = 0.30 1/nm, terrace = 3.33 nm
ahead: surface tilt = 4.29 degrees
ahead: step flux = 12.00 1/s
ahead: step speed = 40.0 nm/s
ahead: density-wave speed = -20.0 nm/s
ahead: vertical growth rate = 10.80 um/h
shock speed from jump condition = 20.000 nm/s
shock speed from jump condition = 72.0 um/h
shock speed / v = 0.200
finite volumes: domain = 2000 nm, time = 50 s
finite volumes: initial jump at x = 500 nm
100 cells of 20.0 nm: front speed = 20.0016 nm/s
100 cells: largest front offset = 1.85 nm
200 cells of 10.0 nm: front speed = 20.0004 nm/s
200 cells: largest front offset = 0.92 nm
400 cells of 5.0 nm: front speed = 20.0001 nm/s
400 cells: largest front offset = 0.46 nm
800 cells of 2.5 nm: front speed = 20.0000 nm/s
800 cells: largest front offset = 0.23 nm
speed shift, 400 to 800 cells = -7.5e-05 nm/s
exchanged densities: time = 20 s
mean error against fan, 200 cells = 0.0087 of jump
mean error against fan, 800 cells = 0.0030 of jump
mean error against moving jump = 0.2015 of jump
individual steps: front speed = 20.0000 nm/s
individual steps: joining rate = 6.000 1/s
individual steps: 10-90% front width = 10.84 nm
desorption model: diffusion length = 4.55 nm
desorption model: step speed behind = 80.0 nm/s
desorption model: step speed ahead = 35.1 nm/s
desorption model: shock speed = 12.60 nm/s
reversed attachment: growth rate behind = 4.00 1/s
reversed attachment: growth rate ahead = 36.00 1/s
both densities 10% higher: shock speed = 12.00 nm/s
```
